# The cost of straightening the Si-O-Si bridge in disiloxane: test program

```python
"""
Result under test: making the Si-O-Si bridge of free disiloxane linear costs
less than 100 meV (0.1 eV) in HF and frozen-core MP2 with two polarised
triple-zeta bases, when the Si-O length relaxes at every angle.
theta: Si-O-Si angle; beta = pi - theta; x = beta**2 (rad^2)
r: common Si-O length (nm); y = r - R0; energies are in meV.
Energy arrays hold HF, MP2 and spin-component-scaled MP2 (SCS-MP2).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0] * 1000
R0, STEP = 0.163, 0.002
SI_H, O_SI_H = 0.148, 109.5
N_CORE = 11
AUX = "def2-tzvp-jkfit"
METHODS = ("HF", "MP2", "SCS-MP2")
last_density = {}


def molecule(theta, r, basis, opening=0.0, tilt=0.0, twist=0.0):
    """Symmetric bridge; twist turns only one silyl group about its axis."""
    half = np.radians(theta) / 2
    alpha, tau = np.radians([O_SI_H + opening, tilt])
    atoms = [("O", (0.0, 0.0, 0.0))]
    for side in (1, -1):
        bond = np.array([side * np.sin(half), 0, -np.cos(half)])
        normal = np.array([side * np.cos(half), 0, np.sin(half)])
        axis = np.cos(tau) * bond + np.sin(tau) * normal
        radial = np.cos(tau) * normal - np.sin(tau) * bond
        silicon = r * bond
        atoms.append(("Si", tuple(10 * silicon)))
        for turn in (0, 120, 240):
            phi = np.radians(turn + (twist if side == 1 else 0))
            around = np.cos(phi) * radial + np.sin(phi) * np.array([0, 1, 0])
            direction = -np.cos(alpha) * axis + np.sin(alpha) * around
            atoms.append(("H", tuple(10 * (silicon + SI_H * direction))))
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def energies(theta, r, basis, **silyl):
    """Density-fitted HF and explicit frozen-core second-order pair sum."""
    mol = molecule(theta, r, basis, **silyl)
    mf = scf.RHF(mol).density_fit(auxbasis=AUX)
    mf.conv_tol = 1e-8
    mf.kernel(dm0=last_density.get(basis))
    assert mf.converged
    last_density[basis] = np.asarray(mf.make_rdm1())
    n_occ = mol.nelectron // 2
    occ = mf.mo_coeff[:, N_CORE:n_occ]
    vir = mf.mo_coeff[:, n_occ:]
    pieces = []
    for block in mf.with_df.loop():
        full = lib.unpack_tril(np.asarray(block))
        half_done = np.tensordot(full, occ, axes=(1, 0))
        pieces.append(np.tensordot(half_done, vir, axes=(1, 0)))
    factors = np.concatenate(pieces).transpose(1, 0, 2).copy()
    e_occ = mf.mo_energy[N_CORE:n_occ]
    e_vir = mf.mo_energy[n_occ:]
    opposite = same = 0.0
    for i in range(len(e_occ)):
        for j in range(i + 1):
            pair = factors[i].T @ factors[j]
            gap = e_occ[i] + e_occ[j] - e_vir[:, None] - e_vir[None, :]
            weight = 1 if i == j else 2
            opposite += weight * np.sum(pair**2 / gap)
            same += weight * np.sum(pair * (pair - pair.T) / gap)
    corr = np.array([0, opposite + same, 1.2 * opposite + same / 3])
    return (mf.e_tot + corr) * HARTREE


def features(theta, r):
    x, y = np.radians(180 - theta)**2, r - R0
    return np.array([1, x, x**2, x**3, y, x * y, y**2])


def fit_surface(basis):
    points = [(180, R0), (180, R0 - STEP), (180, R0 + STEP), (160, R0),
              (140, R0), (140, R0 + STEP), (120, R0)]
    values = np.array([energies(t, r, basis) for t, r in points])
    reference = values[0].copy()
    matrix = np.array([features(t, r) for t, r in points])
    return np.linalg.solve(matrix, values - reference), reference


def relaxed(c, beta):
    """Eliminate the bond length from the fitted surface."""
    x = np.asarray(beta)**2
    slope = c[4] + c[5] * x
    value = c[0] + c[1]*x + c[2]*x**2 + c[3]*x**3 - slope**2 / (4*c[6])
    return value, R0 - slope / (2 * c[6])


beta_grid = np.linspace(0, np.pi / 3, 1201)
results, surfaces = {}, {}
print(f"Initial Si-O length {R0:.3f} nm; Si-H length {SI_H:.3f} nm")
print(f"Rigid O-Si-H angle {O_SI_H:.1f} deg")
for basis in ("def2-tzvp", "6-311g**"):
    coefficients, reference = fit_surface(basis)
    surfaces[basis] = (coefficients, reference)
    print(f"Basis {basis}: {molecule(180, R0, basis).nao_nr()} functions")
    for m, name in enumerate(METHODS):
        c = coefficients[:, m]
        assert c[6] > 0
        profile, lengths = relaxed(c, beta_grid)
        k = int(np.argmin(profile))
        assert k < len(beta_grid) - 1
        cost = profile[0] - profile[k]
        assert cost < 100
        angle = 180 - np.degrees(beta_grid[k])
        results[basis, name] = (cost, angle, lengths[k], profile[k])
        print(f"  {name}: minimum {angle:.1f} deg, Si-O {lengths[k]:.4f} nm")
        print(f"    linear Si-O {lengths[0]:.4f} nm; cost {cost:.2f} meV"
              f" = {cost / 1000:.4f} eV")
        if name != "SCS-MP2":
            shown = [180, 160, 150, 140, 120]
            row = relaxed(c, np.radians(180 - np.array(shown)))[0]
            row = row - profile[k]
            print("    V at 180,160,150,140,120 deg (meV): "
                  + ", ".join(f"{v:.2f}" for v in row))

# One geometry absent from the fit tests the interpolation in angle and
# length, for the first basis only.
c_tz, ref_tz = surfaces["def2-tzvp"]
direct = energies(150, 0.162, "def2-tzvp") - ref_tz
fit_error = np.max(np.abs(direct - features(150, 0.162) @ c_tz))
assert fit_error < 3
print(f"Held-out surface error at 150 deg, 0.162 nm: {fit_error:.3f} meV")

# Bond-length elimination against a direct search on the fitted surface.
trial_r = np.linspace(R0 - 0.008, R0 + 0.008, 16001)
searched = min(np.array([features(145, r) for r in trial_r]) @ c_tz[:, 1])
eliminated = relaxed(c_tz[:, 1], np.radians(35))[0]
assert abs(searched - eliminated) < 0.01

# Conventional integrals test density fitting and the explicit pair sum in a
# small basis; the fitting error can be larger in the triple-zeta bases.
small = "6-31g*"
cost_mp2, angle_b, length_b, bottom = results["def2-tzvp", "MP2"]
linear = energies(180, R0, small)
bent = energies(angle_b, R0, small)
conventional = []
for theta, fitted in ((180, linear), (angle_b, bent)):
    mf = scf.RHF(molecule(theta, R0, small))
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    corr = mp.MP2(mf, frozen=N_CORE).kernel(with_t2=False)[0]
    fitted_corr = (fitted[1] - fitted[0]) / HARTREE
    assert abs(fitted_corr / corr - 1) < 2e-3
    conventional.append(np.array([mf.e_tot, mf.e_tot + corr]) * HARTREE)
df_error = np.max(np.abs((linear - bent)[:2]
                         - (conventional[0] - conventional[1])))
assert df_error < 1
print(f"Small-basis density-fitting error in energy difference: {df_error:.4f} meV")


def parabola_gain(minus, centre, plus):
    gradient = (plus - minus) / 2
    curvature = plus + minus - 2 * centre
    assert curvature > 0
    return gradient**2 / (2 * curvature)


def silyl_gain(theta, centre, coordinate):
    minus, plus = [energies(theta, R0, small, **{coordinate: d})[1]
                   for d in (-3.0, 3.0)]
    return parabola_gain(minus, centre[1], plus)


gain_linear = silyl_gain(180, linear, "opening")
gain_open = silyl_gain(angle_b, bent, "opening")
gain_tilt = silyl_gain(angle_b, bent, "tilt")
silyl_shift = gain_open + gain_tilt - gain_linear
torsion = energies(180, R0, small, twist=60.0)[1] - linear[1]
assert cost_mp2 + silyl_shift + abs(torsion) < 100
print("Neglected effects, MP2/6-31G* estimates:")
print(f"  silyl opening gain, linear {gain_linear:.3f} meV")
print(f"  silyl opening gain, bent {gain_open:.3f} meV")
print(f"  silyl tilt gain, bent {gain_tilt:.3f} meV")
print(f"  resulting shift of linearisation cost {silyl_shift:.3f} meV")
print(f"  60 deg silyl torsion at linear form {torsion:.3f} meV")
print(f"MP2/def2-TZVP cost with silyl shift {cost_mp2+silyl_shift:.2f} meV")
scs_shift = results["def2-tzvp", "SCS-MP2"][0] - cost_mp2
print(f"SCS-MP2 minus MP2 cost, def2-TZVP: {scs_shift:.2f} meV")

# Two-dimensional bend of a bridge with each silyl group as a point mass.
# G is the small-bend value, held constant at all angles; the inertia grows as
# the bridge bends, so the ground energy is overestimated.
MASS_O, MASS_SILYL = 15.995, 31.001
inverse_inertia = (2 / MASS_SILYL + 4 / MASS_O) / length_b**2
hbar2_g = (const.hbar**2 * inverse_inertia
           / (const.atomic_mass * 1e-18 * const.e) * 1000)


def bend_ground(potential, count=1200):
    h = (np.pi / 3) / count
    beta = (np.arange(count) + 0.5) * h
    kinetic = hbar2_g / (2 * h**2)
    edge = np.arange(1, count) * h
    off = -kinetic * edge / np.sqrt(beta[:-1] * beta[1:])
    values, vectors = eigh_tridiagonal(
        2 * kinetic + potential(beta), off, select="i", select_range=(0, 0))
    edge_probability = np.sum(vectors[beta > np.radians(55), 0]**2)
    return values[0], edge_probability


spring = 400.0
harmonic = bend_ground(lambda b: spring * b**2 / 2)[0]
assert abs(harmonic / np.sqrt(hbar2_g * spring) - 1) < 2e-3
zero_point, edge_probability = bend_ground(
    lambda b: relaxed(c_tz[:, 1], b)[0] - bottom)
assert edge_probability < 0.01
print(f"Point masses: O {MASS_O:.3f} u, silyl {MASS_SILYL:.3f} u")
print(f"Small-bend hbar^2 G: {hbar2_g:.4f} meV rad^2")
print(f"MP2 bend ground energy above minimum {zero_point:.2f} meV")
thermal = const.k * 300 / const.e * 1000
print(f"Thermal energy kT at 300 K: {thermal:.2f} meV")

# Clamped silicon atoms force bond compression at the linear geometry.
_, angle_c, length_c, bottom_c = results["6-311g**", "MP2"]
half_distance = length_c * np.sin(np.radians(angle_c) / 2)
clamped = (energies(180, half_distance, "6-311g**")[1]
           - surfaces["6-311g**"][1][1] - bottom_c)
assert clamped >= results["6-311g**", "MP2"][0] - 3
print(f"Clamped Si-Si distance, MP2/6-311G**: {2*half_distance:.4f} nm")
print(f"Compressed linear Si-O length: {half_distance:.4f} nm")
print(f"Linearisation cost with clamped Si atoms: {clamped:.2f} meV")
print("PASS")
```

It prints:

```
Initial Si-O length 0.163 nm; Si-H length 0.148 nm
Rigid O-Si-H angle 109.5 deg
Basis def2-tzvp: 141 functions
  HF: minimum 167.9 deg, Si-O 0.1610 nm
    linear Si-O 0.1609 nm; cost 0.33 meV = 0.0003 eV
    V at 180,160,150,140,120 deg (meV): 0.33, 1.01, 9.21, 35.53, 221.01
  MP2: minimum 146.4 deg, Si-O 0.1641 nm
    linear Si-O 0.1631 nm; cost 16.85 meV = 0.0168 eV
    V at 180,160,150,140,120 deg (meV): 16.85, 7.18, 0.72, 3.29, 99.71
  SCS-MP2: minimum 148.4 deg, Si-O 0.1639 nm
    linear Si-O 0.1631 nm; cost 13.46 meV = 0.0135 eV
Basis 6-311g**: 106 functions
  HF: minimum 180.0 deg, Si-O 0.1622 nm
    linear Si-O 0.1622 nm; cost 0.00 meV = 0.0000 eV
    V at 180,160,150,140,120 deg (meV): 0.00, 12.22, 33.97, 77.46, 297.77
  MP2: minimum 157.2 deg, Si-O 0.1641 nm
    linear Si-O 0.1636 nm; cost 4.33 meV = 0.0043 eV
    V at 180,160,150,140,120 deg (meV): 4.33, 0.24, 2.22, 17.87, 140.43
  SCS-MP2: minimum 160.2 deg, Si-O 0.1640 nm
    linear Si-O 0.1636 nm; cost 2.38 meV = 0.0024 eV
Held-out surface error at 150 deg, 0.162 nm: 0.241 meV
Small-basis density-fitting error in energy difference: 0.1040 meV
Neglected effects, MP2/6-31G* estimates:
  silyl opening gain, linear 2.212 meV
  silyl opening gain, bent 1.758 meV
  silyl tilt gain, bent 2.674 meV
  resulting shift of linearisation cost 2.220 meV
  60 deg silyl torsion at linear form 6.352 meV
MP2/def2-TZVP cost with silyl shift 19.07 meV
SCS-MP2 minus MP2 cost, def2-TZVP: -3.39 meV
Point masses: O 15.995 u, silyl 31.001 u
Small-bend hbar^2 G: 0.4886 meV rad^2
MP2 bend ground energy above minimum 6.42 meV
Thermal energy kT at 300 K: 25.85 meV
Clamped Si-Si distance, MP2/6-311G**: 0.3217 nm
Compressed linear Si-O length: 0.1608 nm
Linearisation cost with clamped Si atoms: 33.83 meV
PASS
```
